# How much of a silica surface can trimethylsilyl groups cover?: a program that tests the result

```python
"""Upper bound on silylation of a hydroxylated silica surface.

Result under test: share <= min(1, 1/(footprint * silanol_density)).
footprint       : surface area owned by one trimethylsilyl group, nm^2
silanol_density : silanols per nm^2 before reaction
share           : silylated silanols / initial silanols
Round groups have a least centre distance d; their densest packing has
2/(sqrt(3) d^2) groups per nm^2. Silanol maps are random model maps.
Lengths are in nm throughout.
"""
import numpy as np
from scipy.optimize import Bounds, LinearConstraint, milp
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import maximum_bipartite_matching
from scipy.spatial import Delaunay, cKDTree

footprint = 0.43
silanol_density = 4.6
pore_radius = 1.0
crowding_height = 0.3
silanol_spacing = 0.25
heated_density = 3.0
rng = np.random.default_rng(12345)


def share_bound(area, density):
    return min(1.0, 1.0 / (area * density))


def counted_hexagonal_density(d, radius=60.0):
    """Count hexagonal lattice points inside a large circle."""
    m = int(1.3 * radius / d) + 2
    i, j = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1))
    x = d * (i + 0.5 * j)
    y = d * np.sqrt(3) / 2 * j
    inside = x**2 + y**2 < radius**2
    points = np.column_stack((x[inside], y[inside]))
    nearest = cKDTree(points).query(points, k=2)[0][:, 1]
    assert nearest.min() > d * (1 - 1e-9)
    return len(points) / (np.pi * radius**2)


def far_from_all(point, points, box, distance):
    if len(points) == 0:
        return True
    delta = np.asarray(points) - point
    delta -= box * np.round(delta / box)
    return np.min(np.sum(delta**2, axis=1)) >= distance**2


def random_sites(number, box, spacing):
    sites = []
    while len(sites) < number:
        trial = rng.random(2) * box
        if far_from_all(trial, sites, box, spacing):
            sites.append(trial)
    return np.array(sites)


def periodic_triangles(points, box):
    """Areas, circumradii and circumcentres of one period of triangles."""
    shifts = [(i, j) for i in (-1, 0, 1) for j in (-1, 0, 1)]
    tiled = np.vstack([points + np.array(s) * box for s in shifts])
    corners = tiled[Delaunay(tiled).simplices]
    centroid = corners.mean(axis=1)
    keep = np.all((centroid >= 0) & (centroid < box), axis=1)
    corners = corners[keep]
    e = corners[:, 1] - corners[:, 0]
    f = corners[:, 2] - corners[:, 0]
    cross = e[:, 0] * f[:, 1] - e[:, 1] * f[:, 0]
    e2, f2 = np.sum(e**2, axis=1), np.sum(f**2, axis=1)
    offset = np.column_stack((f[:, 1] * e2 - e[:, 1] * f2,
                              e[:, 0] * f2 - f[:, 0] * e2))
    offset /= (2 * cross)[:, None]
    radii = np.linalg.norm(offset, axis=1)
    return np.abs(cross) / 2, radii, corners[:, 0] + offset


def saturated_packing(box, d):
    """Random packing whose remaining holes are all filled."""
    points = []
    for trial in rng.random((2000, 2)) * box:
        if far_from_all(trial, points, box, d):
            points.append(trial)
    points = np.array(points)
    while True:
        areas, radii, centres = periodic_triangles(points, box)
        k = np.argmax(radii)
        if radii[k] < d:
            return points, areas
        points = np.vstack((points, centres[k] % box))


def best_upright_count(sites, box, d):
    """Largest set of sites with no two closer than d."""
    pairs = cKDTree(sites, boxsize=box).query_pairs(d, output_type="ndarray")
    rows = np.repeat(np.arange(len(pairs)), 2)
    matrix = csr_matrix((np.ones(2 * len(pairs)), (rows, pairs.ravel())),
                        shape=(len(pairs), len(sites)))
    answer = milp(-np.ones(len(sites)), integrality=np.ones(len(sites)),
                  bounds=Bounds(0, 1),
                  constraints=LinearConstraint(matrix, -np.inf, 1))
    assert answer.success
    return int(round(-answer.fun))


def random_upright_count(sites, box, d):
    neighbours = cKDTree(sites, boxsize=box).query_ball_point(sites, d)
    reacted = np.zeros(len(sites), dtype=bool)
    for k in rng.permutation(len(sites)):
        if not reacted[neighbours[k]].any():
            reacted[k] = True
    return int(reacted.sum())


def matched_count(centres, sites, box, reach):
    """Close-packed centres that can each have their own silanol."""
    near = cKDTree(sites, boxsize=box).query_ball_point(centres, reach)
    rows = np.repeat(np.arange(len(centres)), [len(n) for n in near])
    columns = np.array([k for n in near for k in n], dtype=int)
    graph = csr_matrix((np.ones(len(rows)), (rows, columns)),
                       shape=(len(centres), len(sites)))
    match = maximum_bipartite_matching(graph, perm_type="column")
    return int(np.sum(match >= 0))


def offset_area_ratio(surface, u, v, height, step=1e-3):
    """Area at a height on the inner side divided by wall area."""
    def area_vector(f, u, v):
        fu = (f(u + step, v) - f(u - step, v)) / (2 * step)
        fv = (f(u, v + step) - f(u, v - step)) / (2 * step)
        return np.cross(fu, fv)

    def inner(u, v):
        normal = area_vector(surface, u, v)
        normal /= np.linalg.norm(normal, axis=-1, keepdims=True)
        return surface(u, v) - height * normal

    wall = np.linalg.norm(area_vector(surface, u, v), axis=-1).sum()
    return np.linalg.norm(area_vector(inner, u, v), axis=-1).sum() / wall


# Densest packing for the two possible meanings of the footprint.
max_density = 1 / footprint
share = share_bound(footprint, silanol_density)
d_cell = np.sqrt(2 * footprint / np.sqrt(3))
d_disc = 2 * np.sqrt(footprint / np.pi)
disc_density = np.pi / (2 * np.sqrt(3) * footprint)
disc_share = disc_density / silanol_density
counted_cell = counted_hexagonal_density(d_cell)
counted_disc = counted_hexagonal_density(d_disc)
# A finite circle has a small rim error in the lattice count.
assert abs(counted_cell / max_density - 1) < 3e-3
assert abs(counted_disc / disc_density - 1) < 3e-3
assert abs(counted_cell / silanol_density - share) < 2e-3

# Every triangle of an irregular saturated packing obeys the area bound.
hex_cell = np.array([d_cell, np.sqrt(3) * d_cell])
test_box = hex_cell * np.array([10, 6])
triangle_limit = np.sqrt(3) / 4 * d_cell**2
smallest_ratio = np.inf
irregular_densities = []
for _ in range(3):
    packing, areas = saturated_packing(test_box, d_cell)
    assert len(areas) == 2 * len(packing)
    assert abs(areas.sum() / test_box.prod() - 1) < 1e-9
    smallest_ratio = min(smallest_ratio, areas.min() / triangle_limit)
    irregular_densities.append(len(packing) / test_box.prod())
assert smallest_ratio >= 1 - 1e-9
assert max(irregular_densities) < max_density

# Best upright arrangement on a regular triangular silanol lattice.
b = np.sqrt(2 / (np.sqrt(3) * silanol_density))
lattice_sites = np.array([((i + 0.5 * (j % 2) + 0.25) * b,
                           (j + 0.5) * np.sqrt(3) / 2 * b)
                          for i in range(6) for j in range(6)])
lattice_box = np.array([6 * b, 6 * np.sqrt(3) / 2 * b])
lattice_best = best_upright_count(lattice_sites, lattice_box, d_cell)
assert b < d_cell < np.sqrt(3) * b
assert lattice_best == len(lattice_sites) // 3

# Best upright arrangement on small random silanol maps.
small_box = hex_cell * np.array([5, 3])
small_number = int(round(silanol_density * small_box.prod()))
best_counts = []
for _ in range(6):
    sites = random_sites(small_number, small_box, silanol_spacing)
    best_counts.append(best_upright_count(sites, small_box, d_cell))
assert max(best_counts) <= small_box.prod() / footprint + 1e-9
best_share = np.mean(best_counts) / small_number

# Random attachment and sideways reach on larger random maps.
nx, ny = 20, 12
large_box = hex_cell * np.array([nx, ny])
large_number = int(round(silanol_density * large_box.prod()))
centres = np.array([((i + 0.25 + 0.5 * s) * hex_cell[0],
                     (j + 0.25 + 0.5 * s) * hex_cell[1])
                    for i in range(nx) for j in range(ny) for s in (0, 1)])
reaches = (0.10, 0.20, 0.30, 0.40)
matched = {reach: [] for reach in reaches}
random_counts, full_reaches = [], []
for _ in range(12):
    sites = random_sites(large_number, large_box, silanol_spacing)
    random_counts.append(random_upright_count(sites, large_box, d_cell))
    for reach in reaches:
        matched[reach].append(matched_count(centres, sites, large_box, reach))
    for reach in np.arange(0.30, 1.01, 0.02):
        if matched_count(centres, sites, large_box, reach) == len(centres):
            full_reaches.append(reach)
            break
random_share = np.mean(random_counts) / large_number
assert random_share < best_share < share
assert len(full_reaches) == 12
# Below half the silanol spacing a reach disc holds at most one silanol.
small_reach_probability = silanol_density * np.pi * reaches[0]**2
small_reach_found = np.mean(matched[reaches[0]]) / len(centres)
# The tolerance is about four standard errors of the random sample.
assert abs(small_reach_found - small_reach_probability) < 0.02

# Curved pore walls, with offset areas integrated numerically.
cylinder_factor = 1 - crowding_height / pore_radius
sphere_factor = cylinder_factor**2
u, v = np.meshgrid((np.arange(60) + 0.5) * np.pi / 60,
                   (np.arange(60) + 0.5) * 2 * np.pi / 60)


def cylinder(u, v):
    return np.stack((pore_radius * np.cos(u), pore_radius * np.sin(u), v), -1)


def sphere(u, v):
    return pore_radius * np.stack((np.sin(u) * np.cos(v),
                                   np.sin(u) * np.sin(v), np.cos(u)), -1)


assert abs(offset_area_ratio(cylinder, u, v, crowding_height)
           - cylinder_factor) < 1e-4
assert abs(offset_area_ratio(sphere, u, v, crowding_height)
           - sphere_factor) < 1e-4

print(f"Footprint per group: {footprint:.2f} nm^2")
print(f"Initial silanol density: {silanol_density:.1f} nm^-2")
print(f"Silanol area per site: {1 / silanol_density:.4f} nm^2")
print(f"Maximum group density: {max_density:.3f} nm^-2")
print(f"Density counted in large circle: {counted_cell:.3f} nm^-2")
print(f"Maximum silylated share: {100 * share:.1f} %")
print(f"Least silanols left: {silanol_density - max_density:.3f} nm^-2")
print(f"Least share left: {100 * (1 - share):.1f} %")
print(f"Footprint for exactly half: {2 / silanol_density:.4f} nm^2")
print(f"Centre distance, gaps included: {d_cell:.4f} nm")
print(f"Centre distance, hard-disc reading: {d_disc:.4f} nm")
print(f"Hexagonal disc filling: {100 * np.pi / np.sqrt(12):.2f} %")
print(f"Hard-disc maximum density: {disc_density:.3f} nm^-2")
print(f"Hard-disc maximum share: {100 * disc_share:.1f} %")
print(f"Smallest triangle area / lower limit: {smallest_ratio:.4f}")
print(f"Irregular packing density, mean: {np.mean(irregular_densities):.3f} nm^-2")
print(f"Triangular silanol lattice spacing: {b:.4f} nm")
print(f"Second-neighbour distance there: {np.sqrt(3) * b:.4f} nm")
print(f"Triangular lattice, sites in test: {len(lattice_sites)}")
print(f"Triangular lattice, best upright count: {lattice_best}")
print(f"Triangular lattice, best upright share: {100 * lattice_best / 36:.1f} %")
print(f"Least spacing in random maps: {silanol_spacing:.2f} nm")
print(f"Small random maps, mean best upright share: {100 * best_share:.1f} %")
print(f"Random maps, random attachment share: {100 * random_share:.1f} %")
print(f"Large map: {large_box[0]:.2f} nm x {large_box[1]:.2f} nm")
print(f"Large map silanols: {large_number}")
print(f"Large map close-packed positions: {len(centres)}")
for reach in reaches:
    value = 100 * np.mean(matched[reach]) / large_number
    print(f"Share at fixed close-packed centres, sideways reach {reach:.2f} nm: {value:.1f} %")
print(f"Large map, mean first scanned reach filling all positions: {np.mean(full_reaches):.2f} nm")
print(f"Pore radius: {pore_radius:.1f} nm")
print(f"Crowding height: {crowding_height:.1f} nm")
print(f"Cylindrical pore area factor: {cylinder_factor:.2f}")
print(f"Cylindrical pore area bound on share: {100 * share * cylinder_factor:.1f} %")
print(f"Spherical pore area factor: {sphere_factor:.2f}")
print(f"Spherical pore area bound on share: {100 * share * sphere_factor:.1f} %")
print(f"Silanol density after heating: {heated_density:.1f} nm^-2")
print(f"Maximum share after heating: "
      f"{100 * share_bound(footprint, heated_density):.1f} %")
print("OK")
```

Printed output:

```
Footprint per group: 0.43 nm^2
Initial silanol density: 4.6 nm^-2
Silanol area per site: 0.2174 nm^2
Maximum group density: 2.326 nm^-2
Density counted in large circle: 2.327 nm^-2
Maximum silylated share: 50.6 %
Least silanols left: 2.274 nm^-2
Least share left: 49.4 %
Footprint for exactly half: 0.4348 nm^2
Centre distance, gaps included: 0.7046 nm
Centre distance, hard-disc reading: 0.7399 nm
Hexagonal disc filling: 90.69 %
Hard-disc maximum density: 2.109 nm^-2
Hard-disc maximum share: 45.8 %
Smallest triangle area / lower limit: 1.0596
Irregular packing density, mean: 1.415 nm^-2
Triangular silanol lattice spacing: 0.5010 nm
Second-neighbour distance there: 0.8678 nm
Triangular lattice, sites in test: 36
Triangular lattice, best upright count: 12
Triangular lattice, best upright share: 33.3 %
Least spacing in random maps: 0.25 nm
Small random maps, mean best upright share: 28.5 %
Random maps, random attachment share: 22.5 %
Large map: 14.09 nm x 14.65 nm
Large map silanols: 949
Large map close-packed positions: 480
Share at fixed close-packed centres, sideways reach 0.10 nm: 7.2 %
Share at fixed close-packed centres, sideways reach 0.20 nm: 26.5 %
Share at fixed close-packed centres, sideways reach 0.30 nm: 42.9 %
Share at fixed close-packed centres, sideways reach 0.40 nm: 49.1 %
Large map, mean first scanned reach filling all positions: 0.55 nm
Pore radius: 1.0 nm
Crowding height: 0.3 nm
Cylindrical pore area factor: 0.70
Cylindrical pore area bound on share: 35.4 %
Spherical pore area factor: 0.49
Spherical pore area bound on share: 24.8 %
Silanol density after heating: 3.0 nm^-2
Maximum share after heating: 77.5 %
OK
```
